# A failing check and its repair

Subject: Fourier Transform of Exponential Interlayer Hopping and Its Decay Laws.

```python
# Result under test: the two-dimensional Fourier transform of exp(-kappa*R),
# R = sqrt(r^2 + d^2), is 2 pi kappa (1 + Q d) exp(-Q d) / Q^3,
# Q = sqrt(q^2 + kappa^2).
# r: in-plane offset, d: layer separation, q: in-plane momentum,
# kappa: inverse decay length of the hopping. The amplitude V0 is the hopping
# at r = 0 and at the fixed reference spacing. Example units: nm and eV.
import numpy as np
import mpmath as mp
from scipy.integrate import quad
from scipy.special import j0, k1


def transform(q, d, kappa):
    Q = np.hypot(q, kappa)
    return 2*np.pi*kappa*(1 + Q*d)*np.exp(-Q*d)/Q**3


def radial_nodes(rmax, panels=400, order=16):
    x, w = np.polynomial.legendre.leggauss(order)
    width = rmax/panels
    left = width*np.arange(panels)[:, None]
    r = (left + 0.5*width*(x + 1)).ravel()
    return r, np.tile(0.5*width*w, panels)


def hankel(function, q, rmax):
    r, w = radial_nodes(rmax)
    return 2*np.pi*np.sum(w*r*j0(q*r)*function(r))


# Transform and its Yukawa parent against quadrature (dimensionless cases)
worst = 0.0
for kappa, d, q in [(1, 0, 0), (1, 0, 5), (1, 1, 0), (1, 1, 3),
                    (1, 1, 12), (2, 0.3, 7), (1.5, 2, 4)]:
    direct = hankel(lambda r: np.exp(-kappa*np.sqrt(r*r + d*d)), q, 50.0)
    error = abs(direct/transform(q, d, kappa) - 1)
    worst = max(worst, error)
    assert error < 1e-6
    if d > 0:
        Q = np.hypot(q, kappa)
        yukawa = hankel(lambda r: np.exp(-kappa*np.sqrt(r*r + d*d))
                        / np.sqrt(r*r + d*d), q, 50.0)
        assert abs(yukawa/(2*np.pi*np.exp(-Q*d)/Q) - 1) < 1e-6

# Large momentum: integrate over y first (strip integral), then over x.
# The trapezoidal rule converges exponentially for this analytic integrand.
s_test = 1.3
strip = 2*quad(lambda y: np.exp(-np.hypot(s_test, y)), 0, 50,
               epsabs=1e-12, limit=200)[0]
assert abs(strip/(2*s_test*k1(s_test)) - 1) < 1e-8
mp.mp.dps = 40
q_large, step = 40, mp.mpf(1)/20
total = 2*mp.besselk(1, 1)
for n in range(1, 1401):
    x = n*step
    s = mp.sqrt(x*x + 1)
    total += 2*mp.cos(q_large*x)*2*s*mp.besselk(1, s)
precise = float(step*total)
assert abs(precise/transform(q_large, 1.0, 1.0) - 1) < 1e-8
leading = 2*np.pi*np.exp(-q_large)/q_large**2
ratio_large = precise/leading
# kappa = d = 1: first correction is 0.5/q; the remainder is of order 1/q^2
assert abs(ratio_large - (1 + 0.5/q_large)) < 2/q_large**2

# Example: rough values in the regime of twisted bilayer graphene
a, d0, kappa, V0 = 0.246, 0.335, 22.0, 0.48
area = np.sqrt(3)*a*a/2
K = 4*np.pi/(3*a)
Q = np.hypot(K, kappa)
rmax = 2.5


def hopping(r, d=d0):
    return V0*np.exp(-kappa*(np.sqrt(r*r + d*d) - d0))


def T(q, d=d0):
    return V0*np.exp(kappa*d0)*transform(q, d, kappa)


def T_numeric(q, d=d0):
    return hankel(lambda r: hopping(r, d), q, rmax)


assert abs(T_numeric(K)/T(K) - 1) < 1e-9

# Local decay rates against differences of quadrature values
rate_d = Q*Q*d0/(1 + Q*d0)
rate_q = K*(d0**2/(1 + Q*d0) + 3/Q**2)
h = 1e-4
num_d = -np.log(T_numeric(K, d0 + h)/T_numeric(K, d0 - h))/(2*h)
hq = 1e-2
num_q = -np.log(T_numeric(K + hq)/T_numeric(K - hq))/(2*hq)
assert abs(num_d/rate_d - 1) < 1e-5
assert abs(num_q/rate_q - 1) < 1e-5

# Small-momentum width against the hopping-weighted mean of r^2
width = d0**2/(1 + kappa*d0) + 3/kappa**2
mean_r2 = hankel(lambda r: r*r*hopping(r), 0, rmax)/T_numeric(0)
assert abs(mean_r2/(2*width) - 1) < 1e-9

# Bloch matrix element for a commensurate twisted pair (7 cells per layer)
lat1 = a*np.array([[1, 0], [0.5, np.sqrt(3)/2]])
angle = np.arccos(13/14)
rot = np.array([[np.cos(angle), -np.sin(angle)],
                [np.sin(angle), np.cos(angle)]])
lat2 = lat1 @ rot.T
rec1 = 2*np.pi*np.linalg.inv(lat1).T
rec2 = 2*np.pi*np.linalg.inv(lat2).T
assert np.allclose(lat1[0] + 2*lat1[1], 2*lat2[0] + lat2[1])
grid = np.array([(i, j) for i in range(-20, 21) for j in range(-20, 21)])
corner = (2*rec1[0] + rec1[1])/3
k_1 = corner + np.array([0.4, -0.3])
p_main = k_1 - rec1[0]
k_2 = p_main - rec2[1]
tau1, tau2 = np.array([0.03, 0.05]), np.array([-0.02, 0.07])
sites2 = grid @ lat2 + tau2
real_sum = 0j
for i in range(7):            # multiples of the first vector fill the cell
    site = i*lat1[0] + tau1
    distance = np.linalg.norm(site - sites2, axis=1)
    real_sum += np.sum(np.exp(-1j*site @ k_1 + 1j*sites2 @ k_2)
                       * hopping(distance))/7
momentum_sum = 0j
for G in grid @ rec1:
    G2 = k_1 + G - k_2
    index = lat2 @ G2/(2*np.pi)
    if np.allclose(index, np.round(index), atol=1e-7):
        momentum_sum += (T(np.linalg.norm(k_1 + G))/area
                         * np.exp(1j*(G @ tau1 - G2 @ tau2)))
assert abs(real_sum - momentum_sum) < 1e-9*abs(real_sum)
single = T(np.linalg.norm(p_main))/area

# Momentum shells around a Brillouin-zone corner
lengths = np.sort(np.linalg.norm(corner + grid @ rec1, axis=1))/K
assert np.allclose(lengths[:12], [1]*3 + [2]*3 + [np.sqrt(7)]*6)
assert lengths[12] > 2.7

# Effects neglected by the isotropic model
bond, V_pi = a/np.sqrt(3), -2.7


def slater_koster(r):
    R = np.sqrt(r*r + d0*d0)
    c2 = (d0/R)**2
    return hopping(r)*c2 + V_pi*np.exp(-kappa*(R - bond))*(1 - c2)


sk_zero = hankel(slater_koster, 0, rmax)/area
sk_K = hankel(slater_koster, K, rmax)/area
extra, sigma = 0.02, 0.015
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
thermal = np.sum(weights*T(K, d0 + sigma*nodes))/np.sqrt(2*np.pi)/T(K)
variance = (Q*sigma)**2
closed = np.exp(variance/2)*(1 - variance/(1 + Q*d0))
assert abs(thermal/closed - 1) < 1e-9
twist = 1.1
k_theta = 2*K*np.sin(np.radians(twist)/2)
w = T(K)/area
asymptotic = V0*np.exp(kappa*d0)*2*np.pi*kappa*d0*np.exp(-K*d0)/K**2
gaussian = T(0)*np.exp(-K*K*width/2)

print(f"largest relative error, transform vs quadrature: {worst:.1e}")
print(f"kappa=d=1, q=40: integral / leading large-q law: {ratio_large:.5f}")
print("Example inputs (rough values)")
print(f"lattice constant a: {a:.3f} nm")
print(f"layer spacing d0: {d0:.3f} nm")
print(f"kappa: {kappa:.1f} nm^-1")
print(f"hopping V0 at r=0, d=d0: {V0:.2f} eV")
print("Results")
print(f"cell area A: {area:.5f} nm^2")
print(f"corner momentum K: {K:.3f} nm^-1")
print(f"Q at K: {Q:.3f} nm^-1")
print(f"Q*d0 at K: {Q*d0:.3f}")
print(f"T(0): {T(0):.5f} eV nm^2")
print(f"T(K): {T(K):.6f} eV nm^2")
print(f"T(0)/A: {1e3*T(0)/area:.1f} meV")
print(f"w = T(K)/A: {1e3*w:.2f} meV")
print(f"T(2K)/A: {1e3*T(2*K)/area:.3f} meV")
print(f"T(sqrt7 K)/A: {1e3*T(np.sqrt(7)*K)/area:.4f} meV")
print(f"local decay rate in d at K: {rate_d:.3f} nm^-1")
print(f"local decay rate in q at K: {rate_q:.4f} nm")
print(f"rms in-plane hopping range: {np.sqrt(mean_r2):.4f} nm")
print(f"large-q law / full T at K: {asymptotic/T(K):.1f}")
print(f"Gaussian form / full T at K: {gaussian/T(K):.3f}")
print("Commensurate twisted pair")
print(f"twist angle: {np.degrees(angle):.3f} degrees")
print(f"|matrix element|, real-space sum: {1e3*abs(real_sum):.5f} meV")
print(f"single-momentum term T(p)/A: {1e3*single:.5f} meV")
print("Neglected effects")
print(f"pi hopping at the in-plane bond length: {V_pi:.1f} eV")
print(f"in-plane bond length: {bond:.4f} nm")
print(f"Slater-Koster transform/A at q=0: {1e3*sk_zero:.1f} meV")
print(f"Slater-Koster transform/A at K: {1e3*sk_K:.2f} meV")
print(f"Slater-Koster change of w: {100*(sk_K/w - 1):.1f} %")
print(f"uniform increase of the layer spacing: {extra:.3f} nm")
print(f"resulting change of w: {100*(T(K, d0+extra)/T(K) - 1):.1f} %")
print(f"thermal rms spacing fluctuation: {sigma:.3f} nm")
print(f"resulting change of mean w: {100*(thermal - 1):.1f} %")
print(f"small twist angle: {twist:.1f} degrees")
print(f"moire momentum at that twist: {k_theta:.4f} nm^-1")
print(f"change of T from K to K+moire: {100*(T(K+k_theta)/T(K)-1):.1f} %")
print(f"change of T from K to K-moire: {100*(T(K-k_theta)/T(K)-1):.1f} %")
print(f"T(K) at 2*d0 / T(K) at d0: {T(K, 2*d0)/T(K):.2e}")
print("all tests passed")
```

It runs past its time limit of 60 s. Output so far:

```
Killed
```

The author's reading of the failure: The run was killed before anything was printed. The only heavy part of the program was the large-momentum test, which called an arbitrary-precision Bessel function about 1400 times at 40 digits, so I take that as the cause; the physics is unchanged. The strip integral is now summed directly from its definition with a short exponential sum, and the search over reciprocal vectors is done with arrays. The strip integral is still checked against ordinary quadrature, now without the Bessel function, and no assertion tolerance or physical case has changed.

Repair:

```diff
@@ -8,5 +8,5 @@
 import mpmath as mp
 from scipy.integrate import quad
-from scipy.special import j0, k1
+from scipy.special import j0
 
 
@@ -43,22 +43,34 @@
         assert abs(yukawa/(2*np.pi*np.exp(-Q*d)/Q) - 1) < 1e-6
 
-# Large momentum: integrate over y first (strip integral), then over x.
-# The trapezoidal rule converges exponentially for this analytic integrand.
+# Large momentum, kappa = d = 1: integrate over y, then over x.
+# With y = s sinh(t), s = sqrt(x^2 + 1), both trapezoidal sums converge
+# exponentially; 40 digits resolve the strong cancellation.
+mp.mp.dps = 40
+cosh_table = [mp.cosh(mp.mpf(j)/8) for j in range(1, 42)]
+
+
+def strip_integral(s):
+    total = mp.exp(-s)/2
+    for c in cosh_table:
+        if s*c > 80:
+            break
+        total += c*mp.exp(-s*c)
+    return 2*s*total/8
+
+
 s_test = 1.3
 strip = 2*quad(lambda y: np.exp(-np.hypot(s_test, y)), 0, 50,
                epsabs=1e-12, limit=200)[0]
-assert abs(strip/(2*s_test*k1(s_test)) - 1) < 1e-8
-mp.mp.dps = 40
+assert abs(strip/float(strip_integral(mp.mpf(s_test))) - 1) < 1e-8
 q_large, step = 40, mp.mpf(1)/20
-total = 2*mp.besselk(1, 1)
+total = strip_integral(mp.mpf(1))
 for n in range(1, 1401):
     x = n*step
-    s = mp.sqrt(x*x + 1)
-    total += 2*mp.cos(q_large*x)*2*s*mp.besselk(1, s)
+    total += 2*mp.cos(q_large*x)*strip_integral(mp.sqrt(x*x + 1))
 precise = float(step*total)
 assert abs(precise/transform(q_large, 1.0, 1.0) - 1) < 1e-8
 leading = 2*np.pi*np.exp(-q_large)/q_large**2
 ratio_large = precise/leading
-# kappa = d = 1: first correction is 0.5/q; the remainder is of order 1/q^2
+# the first correction is 0.5/q; the remainder is of order 1/q^2
 assert abs(ratio_large - (1 + 0.5/q_large)) < 2/q_large**2
 
@@ -120,13 +132,13 @@
     site = i*lat1[0] + tau1
     distance = np.linalg.norm(site - sites2, axis=1)
-    real_sum += np.sum(np.exp(-1j*site @ k_1 + 1j*sites2 @ k_2)
+    real_sum += np.sum(np.exp(-1j*(site @ k_1) + 1j*(sites2 @ k_2))
                        * hopping(distance))/7
-momentum_sum = 0j
-for G in grid @ rec1:
-    G2 = k_1 + G - k_2
-    index = lat2 @ G2/(2*np.pi)
-    if np.allclose(index, np.round(index), atol=1e-7):
-        momentum_sum += (T(np.linalg.norm(k_1 + G))/area
-                         * np.exp(1j*(G @ tau1 - G2 @ tau2)))
+G1 = grid @ rec1
+G2 = k_1 + G1 - k_2
+index = G2 @ lat2.T/(2*np.pi)
+match = np.all(np.abs(index - np.round(index)) < 1e-7, axis=1)
+G1, G2 = G1[match], G2[match]
+momentum_sum = np.sum(T(np.linalg.norm(k_1 + G1, axis=1))/area
+                      * np.exp(1j*(G1 @ tau1 - G2 @ tau2)))
 assert abs(real_sum - momentum_sum) < 1e-9*abs(real_sum)
 single = T(np.linalg.norm(p_main))/area
```

The mended program passes:

```
largest relative error, transform vs quadrature: 1.6e-10
kappa=d=1, q=40: integral / leading large-q law: 1.01163
Example inputs (rough values)
lattice constant a: 0.246 nm
layer spacing d0: 0.335 nm
kappa: 22.0 nm^-1
hopping V0 at r=0, d=d0: 0.48 eV
Results
cell area A: 0.05241 nm^2
corner momentum K: 17.028 nm^-1
Q at K: 27.820 nm^-1
Q*d0 at K: 9.320
T(0): 0.05216 eV nm^2
T(K): 0.004526 eV nm^2
T(0)/A: 995.2 meV
w = T(K)/A: 86.36 meV
T(2K)/A: 0.555 meV
T(sqrt7 K)/A: 0.0144 meV
local decay rate in d at K: 25.124 nm^-1
local decay rate in q at K: 0.2512 nm
rms in-plane hopping range: 0.1980 nm
large-q law / full T at K: 89.6
Gaussian form / full T at K: 0.672
Commensurate twisted pair
twist angle: 21.787 degrees
|matrix element|, real-space sum: 96.82554 meV
single-momentum term T(p)/A: 96.82557 meV
Neglected effects
pi hopping at the in-plane bond length: -2.7 eV
in-plane bond length: 0.1420 nm
Slater-Koster transform/A at q=0: 763.6 meV
Slater-Koster transform/A at K: 110.64 meV
Slater-Koster change of w: 28.1 %
uniform increase of the layer spacing: 0.020 nm
resulting change of w: -39.6 %
thermal rms spacing fluctuation: 0.015 nm
resulting change of mean w: 7.3 %
small twist angle: 1.1 degrees
moire momentum at that twist: 0.3269 nm^-1
change of T from K to K+moire: -7.9 %
change of T from K to K-moire: 8.5 %
T(K) at 2*d0 / T(K) at d0: 1.71e-04
all tests passed
```
